# Intervalley Phonon Scattering and the Equilibrium Populations of Two Inequivalent Valleys, part 2

Electrons in a bulk semiconductor occupy two sets of conduction-band valleys and pass between them by absorbing or emitting phonons of energy $\hbar\omega$. The problem is to find the population ratio $n_2/n_1$ and how fast it is reached. Set $i$ has $g_i$ equivalent valleys with minimum energy $E_i$, and $\Delta=E_2-E_1$. Kinetic energy $e$ is measured from the minimum of the occupied valley. The density $n_i$ counts both spins and all valleys of set $i$, and $n=n_1+n_2$.

The basic case assumes no field, dilute electrons, parabolic valleys kept Maxwellian, and one temperature $T$ for electrons and phonons. The coupling constant $D$ is independent of wave vector, and transitions conserve spin. An ellipsoidal valley has density-of-states mass $m=(m_lm_t^2)^{1/3}$, written $m_i$ for set $i$. Per valley and spin,

$$
d_i(e)=c_i\sqrt e,\qquad c_i=\frac{(2m_i)^{3/2}}{4\pi^2\hbar^3}\qquad(e\ge0),
$$

$$
Z_i=c_i\frac{\sqrt\pi}{2}(kT)^{3/2}=\left(\frac{m_ikT}{2\pi\hbar^2}\right)^{3/2}.
$$

With $\Delta_{ij}=E_j-E_i$, mean phonon number $N=1/(e^{\hbar\omega/kT}-1)$, mass density $\rho$ and $C=\pi D^2/(\rho\omega)$, the scattering rate is

$$
W_{ij}(e)=Cg_j\left[N\,d_j(e+\hbar\omega-\Delta_{ij})+(N+1)\,d_j(e-\hbar\omega-\Delta_{ij})\right],
$$

where $d_j=0$ for negative argument. The first term is absorption (abs), the second emission (em). The Maxwellian average is

$$
w_{ij}=\frac{2Cg_jc_j}{\sqrt\pi\,(kT)^{3/2}}
\left[N\,J(\hbar\omega-\Delta_{ij})+(N+1)\,J(-\hbar\omega-\Delta_{ij})\right],
$$

$$
J(a)=\int_{\max(0,-a)}^\infty\sqrt{e(e+a)}\;e^{-e/kT}de ,
$$

with $J(-a)=e^{-a/kT}J(a)$. The channels pair as $w_{12}^{\rm abs}=Rw_{21}^{\rm em}$ and $w_{12}^{\rm em}=Rw_{21}^{\rm abs}$, so the steady state is

$$
\frac{n_2}{n_1}=\frac{g_2}{g_1}\left(\frac{m_2}{m_1}\right)^{3/2}e^{-\Delta/kT}\equiv R ,
$$

approached with relaxation time $\tau$, where $1/\tau=w_{12}+w_{21}$.

In the indium phosphide example, Γ is set 1 and L is set 2: $T=300$ K, $\Delta=0.60$ eV, $\hbar\omega=0.030$ eV, $g_1=1$, $g_2=4$, masses 0.08 and 0.40 electron masses, $D=1\times10^9$ eV/cm, $\rho=4.8$ g/cm³.

## Indium phosphide, relaxation, and the limits of the law

The symbols needed from the first half are these. Set $i$ has $g_i$ valleys of density-of-states mass $m_i$, density of states $d_i(e)$ per valley and spin, and partition integral $Z_i=\int d_ie^{-e/kT}de$. The minima are separated by $\Delta=E_2-E_1$, and a phonon of energy $\hbar\omega$ has the mean number $N$. The mean rates per electron satisfy $w_{12}/w_{21}=R=(g_2Z_2/g_1Z_1)e^{-\Delta/kT}$, with $Z_2/Z_1=(m_2/m_1)^{3/2}$ for parabolic valleys. With fast thermalization inside each valley, the populations approach $n_2/n_1=R$ at the rate $w_{12}+w_{21}$. The overlap integral $J(a)$ grows nearly as $\sqrt a$ for $a\gg kT$.

The Γ and L valleys of indium phosphide give a case with a large offset. Take $T=300$ K, $kT=0.02585$ eV, $\Delta=0.60$ eV and $\hbar\omega=0.030$ eV. There is one Γ valley of mass 0.08 electron masses. There are four L valleys, for which the longitudinal and transverse masses are set at 1.6 and 0.2, so that

$$
m_L=(1.6\times0.2^2)^{1/3}=0.40
$$

electron masses. The coupling is $D=1\times10^9$ eV/cm and the mass density 4.8 g/cm³. The three factors of the population ratio are

$$
\frac{n_L}{n_\Gamma}=4\times\left(\frac{0.40}{0.08}\right)^{3/2}\times e^{-0.60/0.02585}
=4\times11.18\times8.33\times10^{-11}=3.7\times10^{-9}.
$$

For a total density of $10^{16}$ cm⁻³ this leaves about $3.7\times10^7$ cm⁻³ in the L valleys. The number and mass of the L valleys raise the ratio by a factor of about 45, but the Boltzmann factor dominates.

The averaged rates show how this small ratio is maintained. The phonon number is $N=0.456$. Upward transfer from Γ to L takes place at $7.50\times10^3$ s⁻¹ by absorption and $2.46\times10^3$ s⁻¹ by emission, in total $9.96\times10^3$ s⁻¹ per Γ electron. Downward transfer takes place at $2.01\times10^{12}$ s⁻¹ by emission and $6.6\times10^{11}$ s⁻¹ by absorption, in total $2.68\times10^{12}$ s⁻¹ per L electron. The paired channels give

$$
\frac{7.50\times10^3}{2.014\times10^{12}}=3.72\times10^{-9},\qquad
\frac{2.463\times10^3}{6.615\times10^{11}}=3.72\times10^{-9},
$$

as channel-by-channel balance requires. These averages were obtained by numerical integration of the scattering rate over the Maxwellian.

Upward absorption is stronger than upward emission, although its phonon factor is smaller. Its threshold is $\Delta-\hbar\omega=0.57$ eV instead of 0.63 eV. Using $J(-a)=e^{-a/kT}J(a)$,

$$
\frac{w_{12}^{\rm abs}}{w_{12}^{\rm em}}
=\frac{N}{N+1}\,e^{2\hbar\omega/kT}\frac{J(0.57\ {\rm eV})}{J(0.63\ {\rm eV})}
\approx e^{\hbar\omega/kT}\sqrt{\frac{0.57}{0.63}}\approx3.0 .
$$

The lower threshold gains $e^{2\hbar\omega/kT}$ and the phonon factor takes back one power of $e^{\hbar\omega/kT}$.

The relaxation time of the two-population model is $1/(w_{12}+w_{21})=0.37$ ps, set almost entirely by the downward rate. This number depends strongly on the assumption that each valley remains Maxwellian. An L electron with kinetic energy $e$ that emits a phonon arrives in Γ with kinetic energy $e+0.57$ eV. Until it cools, it can return by absorbing a phonon or, if $e>2\hbar\omega$, by emitting one. The ratio of the return rate by absorption to the rate of the downward emission is

$$
\frac{N}{N+1}\,\frac{g_2d_2(e)}{g_1d_1(e+\Delta-\hbar\omega)}
=\frac{0.456}{1.456}\times4\times11.18\times\sqrt{\frac{e}{e+0.57\ {\rm eV}}} .
$$

At the mean thermal energy $e=3kT/2=0.039$ eV this is about 3.5 for parabolic bands, and about 1.5 with the nonparabolic Γ valley introduced below. The electron is therefore more likely to return than a thermal Γ electron by many orders of magnitude, and 0.37 ps is the relaxation time only if cooling in Γ is fast compared with the return. In InP it is not. With a polar optical phonon of 42 meV and dielectric constants 9.6 and 12.5, emission in parabolic Γ near 0.6 eV occurs at about $1\times10^{13}$ s⁻¹, comparable with the return rate of $7\times10^{12}$ s⁻¹. With this cooling, the total time an electron spends in L grows to about 1 ps. The final ratio is less demanding.

To see why, divide all states into small cells labelled $s$, with populations $p_s$ and transition rates $w_{s\to s'}$. Let $\pi_s$ be the number of states in a cell times $e^{-E_s/kT}$, where $E_s$ is the total energy. For any phonon process at temperature $T$, the higher state is reached with a factor $N$ and left with a factor $N+1$. Their ratio matches the Boltzmann factor, so the quantity $K_{ss'}=\pi_sw_{s\to s'}$ is symmetric in $s$ and $s'$. With $p_s=\pi_s\varphi_s$ the master equation becomes

$$
\frac{dp_s}{dt}=\sum_{s'}\left(p_{s'}w_{s'\to s}-p_sw_{s\to s'}\right)=\sum_{s'}K_{ss'}(\varphi_{s'}-\varphi_s).
$$

In a steady state the right side vanishes. Multiplying it by $\varphi_s$, summing over $s$, and using the symmetry of $K$ gives

$$
\frac12\sum_{s,s'}K_{ss'}(\varphi_s-\varphi_{s'})^2=0 .
$$

Every term is non-negative, so $\varphi_s$ is the same for all cells that are connected by transitions. If all cells are connected, the steady population is proportional to $\pi_s$ throughout, and summing it over each valley set gives $R$. The speed of the intravalley process does not enter.

The word connected is essential. A single dispersionless intervalley phonon changes the total energy by $\pm\hbar\omega$ and the valley set at the same time. It links an electron to a ladder of discrete energies and to no energy between the rungs. Electrons in the lower set with $e<\Delta-\hbar\omega$ are not reached at all. Such a phonon alone cannot establish a thermal distribution.

A small numerical model displays these statements. Let $\Delta=2kT$, $\hbar\omega=kT$, $g_2/g_1=4$ and $m_2/m_1=2$, and divide the energy into steps of $0.1kT$ up to $20kT$ above the lower minimum. The law predicts $4\times2^{3/2}\times e^{-2}=1.531$. With the intervalley phonon alone, the levels fall into 30 disconnected sets. Ten are the isolated lower-valley levels below $\Delta-\hbar\omega$. The other twenty are ladders: ten positions within one phonon energy, each with two ladders that differ in which valley set holds a given rung.

Now add an intravalley process that exchanges quanta of $0.1kT$ at the same temperature. Time is measured so that the intervalley rate into set $j$ is $g_jm_j^{3/2}$ times the square root of the final kinetic energy in units of $kT$, times the phonon factor, with $g_1=m_1=1$. The intravalley rate has the same form with a strength of $10^5$ or $10^{-2}$ in place of $g_jm_j^{3/2}$. The steady ratio is 1.531 in both cases, without any Maxwellian assumption. The slowest relaxation rate behaves differently. The sum of the mean rates is 9.27 in these units. Fast intravalley scattering gives 9.25, whereas slow intravalley scattering gives 0.0021. In the slow case the decay is no longer a single exponential. Starting from a Maxwellian in one valley set, about two thirds of the change in $n_2$ still takes place quickly along the ladders, and the deviation falls to $1/e$ at $t=0.46$ instead of $1/9.27=0.11$. The remaining third waits for redistribution within the valleys. Its slowest component, about a quarter of the whole change, decays more than three orders of magnitude more slowly than the simple expression for $\tau$ predicts.

The common temperature of electrons and phonons is a condition on the ratio itself. Suppose that a field or light keeps the electrons in both valleys Maxwellian at $T_e$, while the phonons remain at $T$. The factor $N$ still contains $T$, but the change of integration variable now produces $T_e$. Let $x=\hbar\omega/kT_e$, and let $A=J(\Delta-\hbar\omega)$ and $B=J(\Delta+\hbar\omega)$ be evaluated at $T_e$. Summing the two channels in each direction gives

$$
\frac{n_2}{n_1}=R(T_e)\,F,\qquad
F=\frac{Ne^{x}A+(N+1)e^{-x}B}{(N+1)A+NB}.
$$

At $T_e=T$, $Ne^x=N+1$ and $(N+1)e^{-x}=N$, so $F=1$. When $\Delta\gg\hbar\omega$, $A$ and $B$ are nearly equal. With $y=\hbar\omega/kT$ and $N=1/(e^y-1)$,

$$
F\approx\frac{Ne^x+(N+1)e^{-x}}{2N+1}=\frac{e^x+e^{y-x}}{e^y+1}
=\frac{\cosh(x-y/2)}{\cosh(y/2)} .
$$

Hot electrons have $0<x<y$, so this approximate factor is below one: the colder phonons remove energy and hold the upper population below its Boltzmann value at $T_e$. For the InP parameters with $T_e=1000$ K and phonons at 300 K, the full expression gives $F=0.89$ and $n_L/n_\Gamma=0.038$ for parabolic bands; the nonparabolicities introduced below lower the ratio to 0.034. The departure from the Boltzmann ratio at $T_e$ is 11 percent. The departure from the ratio at 300 K is a factor of about $10^7$, because the Boltzmann exponent has changed.

The form of the bands can also be relaxed. The pairing of channels never used the square-root density of states. It therefore holds for any $d_i(e)$ if $Z_i$ is recalculated. A simple nonparabolic form is $e(1+\alpha e)=\hbar^2k^2/2m$, which gives

$$
d(e)=c\sqrt{e(1+\alpha e)}\,(1+2\alpha e)\approx c\sqrt e\left(1+\tfrac52\alpha e\right).
$$

The mean of $e$ over the parabolic Maxwellian is $3kT/2$, so $Z$ increases by the factor $1+\tfrac{15}{4}\alpha kT$ to first order. With $\alpha=0.8$ eV⁻¹ in Γ the ratio is multiplied by 0.93; with $\alpha=0.4$ eV⁻¹ in L it is multiplied by 1.04. The two corrections have opposite signs and cancel only in part; together they multiply the ratio by 0.96. The downward rate changes more, because electrons arrive in Γ near 0.6 eV, where nonparabolicity is strong. With a nonparabolic Γ valley, and $D$ held fixed, it increases by a factor of 2.4.

The same argument shows what happens in a thin channel. If each valley contributes one two-dimensional subband, the density of states per area is constant and proportional to the in-plane density-of-states mass. If confinement also leaves the valleys of each set equivalent, then $Z_i$ is proportional to this in-plane mass, and the ratio of the in-plane masses enters with power one, with $\Delta$ replaced by the subband separation. For ellipsoids tilted against the film the in-plane mass differs from the bulk mass $m_i$: for the L valleys in a film grown along [001] it is 0.48 electron masses instead of 0.40. The four L valleys stay equivalent in a film grown along [001], where they make equal angles with the normal. Along [111] they split into one and three, and each group needs its own mass and energy. The thermal wavelength of Γ electrons, $\sqrt{2\pi\hbar^2/m_\Gamma kT}=15$ nm, marks the scale: the bulk law needs a channel much thicker than this.

At higher density the Pauli principle blocks occupied final states. Detailed balance then leads to Fermi–Dirac occupation with one Fermi level for both valleys. Let $\eta$ be the Fermi level above the Γ minimum in units of $kT$, and $N_c=2Z_\Gamma=5.7\times10^{17}$ cm⁻³. If L remains dilute, $n_L$ is proportional to $e^\eta$, while $n_\Gamma=N_cF_{1/2}(\eta)$ with $F_{1/2}$ normalized to approach $e^\eta$ at low density. The ratio is multiplied by $e^\eta/F_{1/2}(\eta)$. Expanding the occupation as $e^{\eta-e/kT}-e^{2(\eta-e/kT)}$ gives $F_{1/2}\approx e^\eta-e^{2\eta}/2^{3/2}$, and hence the factor

$$
\frac{e^\eta}{F_{1/2}(\eta)}\approx1+\frac{n}{\sqrt8\,N_c}.
$$

It is 1.006 at $10^{16}$ cm⁻³, but the full integral gives 1.84 at $10^{18}$ cm⁻³ for a parabolic Γ valley, and 1.71 with $\alpha=0.8$ eV⁻¹. Filling the low Γ states pushes the Fermi level up and favours L.

Set beside real InP, the Γ mass and the offset are rough typical values. The L masses and the coupling are less certain, and $D$ is an effective constant standing for several phonon branches. An error of 0.05 eV in the offset changes the ratio by a factor of 6.9, more than the band-shape corrections. Published values of this offset differ by several tenths of an eV, so the order of magnitude of the ratio for real InP is itself uncertain: an offset of 0.86 eV would give $1.6\times10^{-13}$. Using the L conductivity mass, 0.28 electron masses, in place of the density-of-states mass would multiply the ratio by 0.59. The X valleys, taken as three valleys of mass 0.5 at 0.85 eV above Γ, would hold about $7\times10^{-5}$ of the L population. Transfer to Γ alone, at the nonparabolic downward rate, gives an L electron a lifetime broadening of 4.3 meV, about one sixth of $kT$ at 300 K. Scattering within and among the L valleys adds to it, so the total is larger. The sharp energy delta function of the golden rule leaves this broadening out. At 400 K, with masses and offset held fixed, the ratio rises to $1.2\times10^{-6}$. A transferred-electron device operates with a strong field, which breaks the assumption of a common temperature. The 1000 K estimate illustrates the effect of such heating on the population but sets no upper limit to it. Nor is it a prediction for a particular field, which would require solving for the electron distribution. The numerical output below lists the values for this example.

## Computed results

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Gamma-L offset: 0.6 eV
Intervalley phonon energy: 0.03 eV
Coupling D: 1e+09 eV/cm
Mass density: 4.8 g/cm^3
Gamma mass: 0.08 m_e
L longitudinal mass: 1.6 m_e
L transverse mass: 0.2 m_e
L density-of-states mass: 0.4 m_e
Phonon number N: 0.4563
Gamma to L, absorption: 7500 1/s
Gamma to L, emission: 2463 1/s
Gamma to L, total: 9963 1/s
L to Gamma, absorption: 6.615e+11 1/s
L to Gamma, emission: 2.014e+12 1/s
L to Gamma, total: 2.676e+12 1/s
Relaxation time: 0.3737 ps
Valley-number factor: 4
Mass factor: 11.18
Boltzmann factor: 8.326e-11
Ratio n_L/n_Gamma, formula: 3.724e-09
Ratio n_L/n_Gamma, averaged rates: 3.724e-09
Electron density: 1e+16 cm^-3
L-valley density: 3.724e+07 cm^-3
Master model: offset: 2 kT
Master model: phonon energy: 1 kT
Master model: g2/g1: 4
Master model: m2/m1: 2
Master model: ratio by formula: 1.531
Master ratio, fast intravalley: 1.531
Master ratio, slow intravalley: 1.531
Sum of mean rates, model units: 9.269
Slowest rate, fast intravalley, model units: 9.246
Slowest rate, slow intravalley, model units: 0.002127
Disconnected sets without intravalley process: 30
Hot-electron temperature: 1000 K
Hot ratio from rates: 0.03764
Hot ratio / Boltzmann ratio at that temperature: 0.8893
Offset uncertainty: 0.05 eV
Ratio changes by factor: 6.918
Gamma nonparabolicity: 0.8 1/eV
Ratio factor, nonparabolic Gamma: 0.9268
L-to-Gamma rate factor, nonparabolic Gamma: 2.449
L nonparabolicity: 0.4 1/eV
Ratio factor, nonparabolic L: 1.039
Gamma effective density of states: 5.678e+17 cm^-3
Degeneracy factor at the example density: 1.006
Higher density: 1e+18 cm^-3
Degeneracy factor at higher density: 1.837
X offset above Gamma: 0.85 eV
X mass (3 valleys): 0.5 m_e
Ratio n_X/n_L: 6.616e-05
L conductivity mass: 0.2824 m_e
Ratio factor if that mass is misused: 0.5931
L lifetime broadening: 4.313 meV
Gamma thermal wavelength: 15.22 nm
Ratio n_L/n_Gamma at 400 K: 1.233e-06
```
